**Testing Kohn's formula on finite rings**

The program tests $D=(\pi/L)\,d^2E_0/d\kappa^2$, where $D$ is the Drude weight, $L$ the circumference, $E_0$ the ground-state energy and $\kappa$ the momentum shift produced by the flux. For an interacting six-site Hubbard ring it asserts that the flux curvature agrees with the perturbation sum and with the average current left by a field pulse in real time. It also asserts that the conductivity obtained from that pulse matches the full response formula at three complex frequencies; the largest relative error is $1.0\times10^{-4}$. For a continuous ring of 42 atoms, clean or with one defect, the flux curvature is asserted to equal the diamagnetic minus the paramagnetic term. Further assertions cover flux periodicity, the Fermi-velocity limit, the cusp of an open shell, and the decay and sign of $D$ in filled bands. The output gives $D=8.72$ eV Å for the clean ring, 0.911 of the free-electron value. It also shows that repulsion lowers $D$ in half-filled Hubbard rings, and more strongly for 10 sites than for 6.

## Numerical verification

```python
"""Kohn's formula for the Drude weight of a finite ring.

Result under test: Re sigma(omega) = D delta(omega) + regular part, with
    D = (pi/L) d^2 E0 / d kappa^2   (times e^2/hbar^2 in SI units),
where E0 is the ground-state energy, L the circumference, and
kappa = 2 pi (flux / flux quantum) / L the shift of every electron momentum.
The ground state at zero flux must be nondegenerate.
Energies are in eV, lengths in angstrom, kappa in 1/angstrom.
'Curvature' means d^2 E0 / d kappa^2 in eV angstrom^2.
Times inside the pulse test are in units of hbar/eV.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy import sparse as sp
from scipy.integrate import simpson
from scipy.sparse.linalg import eigsh

HBAR2_OVER_M = sc.hbar**2 / sc.m_e / sc.e * 1e20   # eV angstrom^2
SPACING = 2.5          # angstrom
LATTICE_V = 4.0        # eV, amplitude of the cosine potential
ATOMS = 42
DEFECT_V = 2.0         # eV, height of a Gaussian defect
DEFECT_WIDTH = 1.0     # angstrom
HUBBARD_U = 3.0        # eV
ROW_AREA = 5.0         # angstrom^2 of cross-section per atomic row
TAU = 25e-15           # s, relaxation time
TEMPERATURE = 300.0    # K
CURRENT_DENSITY = 1e10  # A/m^2, that is 1 MA/cm^2


def five_point_curvature(energy, h):
    """Second derivative at zero by finite differences."""
    return (-energy(2*h) + 16*energy(h) - 30*energy(0.0)
            + 16*energy(-h) - energy(-2*h)) / (12*h*h)


# ---------- independent electrons on a continuous ring ----------
def ring_hamiltonian(kappa, atoms, lattice_v, defect_v):
    """Plane-wave Hamiltonian of one electron on the whole ring."""
    length = atoms * SPACING
    p = 2*np.pi*np.arange(-4*atoms, 4*atoms + 1) / length
    h = np.diag(0.5*HBAR2_OVER_M*(p + kappa)**2)
    h -= 0.5*lattice_v*(np.eye(len(p), k=atoms) + np.eye(len(p), k=-atoms))
    if defect_v:
        q = p[:, None] - p[None, :]
        h += (defect_v*DEFECT_WIDTH*np.sqrt(2*np.pi)/length
              * np.exp(-0.5*(q*DEFECT_WIDTH)**2))
    return h, p


def ring_energy(kappa, atoms, n_spin, lattice_v=LATTICE_V, defect_v=0.0):
    """Ground-state energy with n_spin electrons of each spin."""
    h, _ = ring_hamiltonian(kappa, atoms, lattice_v, defect_v)
    return 2*np.linalg.eigvalsh(h)[:n_spin].sum()


def ring_curvature(atoms, n_spin, lattice_v=LATTICE_V, defect_v=0.0):
    step = 0.02*2*np.pi/(atoms*SPACING)
    return five_point_curvature(
        lambda k: ring_energy(k, atoms, n_spin, lattice_v, defect_v), step)


def perturbation_parts(atoms, n_spin, defect_v=0.0):
    """Diamagnetic and paramagnetic terms from the zero-flux states."""
    h, p = ring_hamiltonian(0.0, atoms, LATTICE_V, defect_v)
    e, c = np.linalg.eigh(h)
    moment = c[:, n_spin:].T @ (p[:, None]*c[:, :n_spin])
    gaps = e[n_spin:, None] - e[None, :n_spin]
    para = 2*2*HBAR2_OVER_M**2*np.sum(moment**2/gaps)
    return 2*n_spin*HBAR2_OVER_M, para, e[n_spin] - e[n_spin-1]


def bloch(k):
    """Lowest band energy and its slope for the infinite chain."""
    q = k + 2*np.pi*np.arange(-6, 7)/SPACING
    h = np.diag(0.5*HBAR2_OVER_M*q**2)
    h -= 0.5*LATTICE_V*(np.eye(13, k=1) + np.eye(13, k=-1))
    e, c = np.linalg.eigh(h)
    return e[0], HBAR2_OVER_M*np.sum(q*c[:, 0]**2)


length = ATOMS*SPACING
n_spin = ATOMS//2
flux_unit = 2*np.pi/length            # kappa of one flux quantum
dia, para, level_gap = perturbation_parts(ATOMS, n_spin)
curv = ring_curvature(ATOMS, n_spin)
assert abs(curv/(dia - para) - 1) < 2e-4

dia_d, para_d, _ = perturbation_parts(ATOMS, n_spin, DEFECT_V)
curv_defect = ring_curvature(ATOMS, n_spin, defect_v=DEFECT_V)
assert abs(curv_defect/(dia_d - para_d) - 1) < 2e-4
assert curv_defect < curv

free_curv = ring_curvature(ATOMS, n_spin, lattice_v=0.0)
assert abs(free_curv/(2*n_spin*HBAR2_OVER_M) - 1) < 2e-4

e_zero = ring_energy(0.0, ATOMS, n_spin)
kappa_small = 0.05*flux_unit
e_small = ring_energy(kappa_small, ATOMS, n_spin)
e_minus = ring_energy(-kappa_small, ATOMS, n_spin)
three_point = (e_small + e_minus - 2*e_zero)/kappa_small**2
assert abs(three_point/curv - 1) < 2e-3
assert abs(ring_energy(flux_unit, ATOMS, n_spin) - e_zero) < 1e-8

# long-ring limit; the ring sum is a midpoint rule with error of order 1/L^2
_, fermi_slope = bloch(np.pi/(2*SPACING))
band_limit = 2*fermi_slope/np.pi
assert abs(curv/length/band_limit - 1) < 3e-3

# open shell: the energy has a cusp, so the difference quotient diverges
def open_shell_quotient(h):
    energies = [ring_energy(k, ATOMS, n_spin - 1) for k in (h, 0.0, -h)]
    return (energies[0] - 2*energies[1] + energies[2])/h**2

cusp_1 = open_shell_quotient(0.01*flux_unit)
cusp_2 = open_shell_quotient(0.005*flux_unit)
assert cusp_1 < 0 and abs(cusp_2/cusp_1 - 2) < 0.05

# filled band: two electrons per atom
filled = {n: ring_curvature(n, n)/(2*n*HBAR2_OVER_M) for n in (5, 6, 9, 13)}
assert filled[5] > 2*filled[9] > 4*filled[13] > 0
assert filled[6] < 0

# ---------- interacting electrons: Hubbard rings ----------
bandwidth = bloch(np.pi/SPACING)[0] - bloch(0.0)[0]
hopping = bandwidth/4


def hubbard_parts(sites, n, site_energy):
    """Forward-hop operator and diagonal energies, n electrons per spin."""
    states = [sum(1 << i for i in c) for c in combinations(range(sites), n)]
    index = {s: i for i, s in enumerate(states)}
    rows, cols, signs = [], [], []
    for s in states:
        for j in range(sites):
            k = (j + 1) % sites
            if (s >> j) & 1 and not (s >> k) & 1:
                lo, hi = min(j, k), max(j, k)
                between = ((1 << hi) - 1) & ~((1 << (lo + 1)) - 1)
                rows.append(index[s ^ (1 << j) ^ (1 << k)])
                cols.append(index[s])
                signs.append((-1.0)**bin(s & between).count("1"))
    dim = len(states)
    f = sp.csr_matrix((signs, (rows, cols)), shape=(dim, dim))
    one = sp.identity(dim, format="csr")
    forward = (sp.kron(f, one) + sp.kron(one, f)).tocsr().astype(complex)
    single = np.array([sum(site_energy[i] for i in range(sites)
                           if (s >> i) & 1) for s in states])
    double = np.array([[bin(u & d).count("1") for d in states]
                       for u in states])
    diagonal = HUBBARD_U*double + single[:, None] + single[None, :]
    return forward, diagonal.ravel().astype(float)


def hubbard_matrix(forward, diagonal, kappa):
    hop = np.exp(-1j*kappa*SPACING)*forward
    return (-hopping*(hop + hop.conj().T) + sp.diags(diagonal)).tocsr()


# real-time pulse on a six-site ring without translation symmetry
SITES = 6
small_length = SITES*SPACING
uneven = [0.8, 0.0, -0.3, 0.0, 0.5, 0.0]
fwd, diag = hubbard_parts(SITES, 3, uneven)
bwd = fwd.conj().T.tocsr()
levels, vectors = np.linalg.eigh(hubbard_matrix(fwd, diag, 0.0).toarray())
ground = vectors[:, 0].astype(complex)
assert levels[1] - levels[0] > 0.05
curv_hub = five_point_curvature(
    lambda k: np.linalg.eigvalsh(hubbard_matrix(fwd, diag, k).toarray())[0],
    0.02*2*np.pi/small_length)
slope_ground = 1j*SPACING*hopping*(fwd @ ground - bwd @ ground)
m2 = np.abs(vectors.conj().T @ slope_ground)[1:]**2
w = levels[1:] - levels[0]
stiff = SPACING**2*hopping*np.vdot(ground, fwd @ ground + bwd @ ground).real
curv_hub_sum = stiff - 2*np.sum(m2/w)
assert abs(curv_hub/curv_hub_sum - 1) < 2e-4

KAPPA_FINAL, RAMP, DT, STEPS = 1e-3, 4.0, 0.01, 6000


def kappa_of(t):
    return KAPPA_FINAL*(np.sin(0.5*np.pi*t/RAMP)**2 if t < RAMP else 1.0)


def rate(t, psi):
    ph = np.exp(-1j*kappa_of(t)*SPACING)
    h_psi = -hopping*(ph*(fwd @ psi) + np.conj(ph)*(bwd @ psi))
    return -1j*(h_psi + (diag - levels[0])*psi)


times = DT*np.arange(STEPS + 1)
current = np.zeros(STEPS + 1)         # electric current, electron charge -1
psi = ground.copy()
for i, t in enumerate(times):
    ph = np.exp(-1j*kappa_of(t)*SPACING)
    slope = 2*(1j*SPACING*hopping*ph*np.vdot(psi, fwd @ psi)).real
    current[i] = -slope/small_length
    if i < STEPS:
        k1 = rate(t, psi)
        k2 = rate(t + DT/2, psi + DT/2*k1)
        k3 = rate(t + DT/2, psi + DT/2*k2)
        k4 = rate(t + DT, psi + DT*k3)
        psi = psi + DT/6*(k1 + 2*k2 + 2*k3 + k4)
assert abs(np.vdot(psi, psi).real - 1) < 1e-6

late = times >= RAMP
window = np.sin(np.pi*(times[late] - RAMP)/(times[-1] - RAMP))**2
mean_current = np.sum(window*current[late])/np.sum(window)
curv_pulse = -mean_current*small_length/KAPPA_FINAL
assert abs(curv_pulse/curv_hub - 1) < 2e-3

field = np.where(times < RAMP, -KAPPA_FINAL*0.5*np.pi/RAMP
                 * np.sin(np.pi*times/RAMP), 0.0)
mismatch = 0.0
for omega in (0.3, 3.0, 5.0):
    z = omega + 0.25j
    wave = np.exp(1j*z*times)
    measured = simpson(current*wave, x=times)/simpson(field*wave, x=times)
    drude = 1j*curv_hub/(small_length*z)
    regular = 1j/small_length*np.sum(2*m2*z/(w*(z*z - w*w)))
    mismatch = max(mismatch, abs(measured/(drude + regular) - 1))
assert mismatch < 3e-3

# effect of repulsion on uniform half-filled rings of two sizes
repulsion_ratio = {}
for sites in (6, 10):
    n = sites//2
    f_op, d_op = hubbard_parts(sites, n, [0.0]*sites)
    start = np.random.default_rng(1).normal(size=len(d_op)).astype(complex)
    step = 0.1/(sites*SPACING)
    e0, e1 = [eigsh(hubbard_matrix(f_op, d_op, k), k=1, which="SA",
                    v0=start, tol=1e-10, return_eigenvectors=False)[0]
              for k in (0.0, step)]
    j = np.arange(-(n//2), n//2 + 1)
    no_u = 4*hopping*SPACING**2*np.sum(np.cos(2*np.pi*j/sites))
    repulsion_ratio[sites] = 2*(e1 - e0)/step**2/no_u
assert 0 < repulsion_ratio[10] < repulsion_ratio[6] < 1

# ---------- conversion and size of neglected effects ----------
per_length = curv/length                                    # eV angstrom
drude_si = np.pi*sc.e**2/sc.hbar**2*per_length*sc.e*1e-10    # S m/s
resistivity = np.pi*ROW_AREA*1e-20/(drude_si*TAU)            # ohm m
thermal = sc.k*TEMPERATURE/sc.e
free_path = fermi_slope*sc.e*TAU/sc.hbar                    # angstrom
shift = sc.e*CURRENT_DENSITY*resistivity*TAU/sc.hbar*1e-10   # 1/angstrom

print("CLEAN RING")
print(f"atoms, electrons: {ATOMS}, {2*n_spin}")
print(f"atom spacing: {SPACING:.2f} angstrom")
print(f"circumference L: {length:.1f} angstrom")
print(f"cosine amplitude: {LATTICE_V:.1f} eV")
print(f"hbar^2/m: {HBAR2_OVER_M:.5f} eV angstrom^2")
print(f"kappa at 0.05 flux quantum: {kappa_small:.8f} 1/angstrom")
print(f"E0 at zero flux: {e_zero:.9f} eV")
print(f"E0 at +0.05 flux quantum: {e_small:.9f} eV")
print(f"E0 at -0.05 flux quantum: {e_minus:.9f} eV")
print(f"curvature, three points: {three_point:.3f} eV angstrom^2")
print(f"curvature, five points: {curv:.3f} eV angstrom^2")
print(f"diamagnetic term: {dia:.3f} eV angstrom^2")
print(f"paramagnetic term: {para:.3f} eV angstrom^2")
print(f"their difference: {dia - para:.3f} eV angstrom^2")
print(f"D / D(free electrons): {curv/dia:.4f}")
print(f"curvature / L: {per_length:.4f} eV angstrom")
print(f"long-ring limit 2 hbar v_F/pi: {band_limit:.4f} eV angstrom")
print(f"D = pi curvature / L: {np.pi*per_length:.4f} eV angstrom")
print(f"D in SI units: {drude_si:.4e} S m/s")
print("LIMITS OF THE FORMULA")
print(f"open shell, quotient at 0.01 quantum: {cusp_1:.0f} eV angstrom^2")
print(f"open shell, quotient at 0.005 quantum: {cusp_2:.0f} eV angstrom^2")
for n, value in filled.items():
    print(f"filled band, {n} atoms, D/D(free): {value:.3e}")
print("PULSE TEST, SIX-SITE HUBBARD RING")
print(f"hopping: {hopping:.4f} eV")
print(f"repulsion U: {HUBBARD_U:.1f} eV")
print(f"curvature from flux: {curv_hub:.4f} eV angstrom^2")
print(f"curvature from states: {curv_hub_sum:.4f} eV angstrom^2")
print(f"curvature from late current: {curv_pulse:.4f} eV angstrom^2")
print(f"largest relative error of sigma: {mismatch:.1e}")
print("INTERCONNECT SCALE AND NEGLECTED EFFECTS")
print(f"area per row: {ROW_AREA:.1f} angstrom^2")
print(f"relaxation time: {TAU*1e15:.0f} fs")
print(f"resistivity: {resistivity*1e8:.3f} microohm cm")
print(f"level gap of ring: {level_gap:.4f} eV")
print(f"kT at {TEMPERATURE:.0f} K: {thermal:.4f} eV")
print(f"exp(-gap/kT): {np.exp(-level_gap/thermal):.1e}")
print(f"L where gap = kT: {2*np.pi*fermi_slope/thermal:.0f} angstrom")
print(f"mean free path: {free_path:.0f} angstrom")
print(f"defect height: {DEFECT_V:.1f} eV")
print(f"defect width parameter: {DEFECT_WIDTH:.1f} angstrom")
print(f"D(one defect) / D(clean): {curv_defect/curv:.4f}")
print(f"current density: {CURRENT_DENSITY*1e-10:.0f} MA/cm2")
print(f"kappa gained in one tau: {shift:.2e} 1/angstrom")
print(f"kappa at half flux quantum: {flux_unit/2:.5f} 1/angstrom")
for sites, value in repulsion_ratio.items():
    print(f"D(U)/D(U=0), {sites} sites: {value:.4f}")
print("finished without a failed check")
```

Printed output:

```
CLEAN RING
atoms, electrons: 42, 42
atom spacing: 2.50 angstrom
circumference L: 105.0 angstrom
cosine amplitude: 4.0 eV
hbar^2/m: 7.61996 eV angstrom^2
kappa at 0.05 flux quantum: 0.00299199 1/angstrom
E0 at zero flux: 5.919294518 eV
E0 at +0.05 flux quantum: 5.920599160 eV
E0 at -0.05 flux quantum: 5.920599160 eV
curvature, three points: 291.474 eV angstrom^2
curvature, five points: 291.474 eV angstrom^2
diamagnetic term: 320.038 eV angstrom^2
paramagnetic term: 28.564 eV angstrom^2
their difference: 291.474 eV angstrom^2
D / D(free electrons): 0.9107
curvature / L: 2.7759 eV angstrom
long-ring limit 2 hbar v_F/pi: 2.7754 eV angstrom
D = pi curvature / L: 8.7209 eV angstrom
D in SI units: 3.2251e+02 S m/s
LIMITS OF THE FORMULA
open shell, quotient at 0.01 quantum: -27620 eV angstrom^2
open shell, quotient at 0.005 quantum: -55519 eV angstrom^2
filled band, 5 atoms, D/D(free): 3.101e-01
filled band, 6 atoms, D/D(free): -2.321e-01
filled band, 9 atoms, D/D(free): 5.383e-02
filled band, 13 atoms, D/D(free): 8.017e-03
PULSE TEST, SIX-SITE HUBBARD RING
hopping: 1.0663 eV
repulsion U: 3.0 eV
curvature from flux: 39.5568 eV angstrom^2
curvature from states: 39.5567 eV angstrom^2
curvature from late current: 39.5563 eV angstrom^2
largest relative error of sigma: 1.0e-04
INTERCONNECT SCALE AND NEGLECTED EFFECTS
area per row: 5.0 angstrom^2
relaxation time: 25 fs
resistivity: 1.948 microohm cm
level gap of ring: 0.2608 eV
kT at 300 K: 0.0259 eV
exp(-gap/kT): 4.2e-05
L where gap = kT: 1060 angstrom
mean free path: 166 angstrom
defect height: 2.0 eV
defect width parameter: 1.0 angstrom
D(one defect) / D(clean): 0.7503
current density: 1 MA/cm2
kappa gained in one tau: 7.40e-07 1/angstrom
kappa at half flux quantum: 0.02992 1/angstrom
D(U)/D(U=0), 6 sites: 0.7305
D(U)/D(U=0), 10 sites: 0.5652
finished without a failed check
```
